# The second-energy local orbital in APW+lo and its surface term

## 1. A case that can be seen through

Take a sphere of radius $R$ with zero potential, and consider s waves in atomic units. Two normalized radial solutions are

$$u_1=\sqrt{\frac{3}{R^3}},\quad E_1=0,\qquad\qquad u_2=\sqrt{\frac2R}\,\frac{\sin(\pi r/R)}{r},\quad E_2=\frac{\pi^2}{2R^2}.$$

The second already vanishes at $R$. Continued by zero outside, it is a local orbital: continuous, with a kink at the sphere boundary.

What is its kinetic energy element with the constant $u_1$? The gradient of a constant is zero, so $\tfrac12\int\nabla u_1\cdot\nabla u_2=0$. Yet letting $-\tfrac12\nabla^2$ act on $u_2$ inside the sphere gives $E_2$ times the overlap. Since $\int_0^R r\sin(\pi r/R)\,dr=R^2/\pi$, the overlap is $\sqrt6/\pi$, and

$$E_2\,\frac{\sqrt6}{\pi}=\frac{\sqrt6\,\pi}{2R^2}\neq0 .$$

The missing piece sits at the kink. The slope there is $u_2'(R)=-\sqrt2\,\pi R^{-5/2}$, and

$$\tfrac12R^2\,u_1(R)\,u_2'(R)=\tfrac12R^2\cdot\sqrt3\,R^{-3/2}\cdot\left(-\sqrt2\,\pi R^{-5/2}\right)=-\frac{\sqrt6\,\pi}{2R^2}.$$

The sum is zero, as it must be. The rest of this appendix carries this surface term through for a general local orbital.

## 2. Setting and conventions

The Hamiltonian is a nonrelativistic one-particle Hamiltonian, for instance that of a Kohn–Sham calculation. In a muffin-tin sphere of radius $R$ its spherical part acts on a radial function of angular momentum $l$ as

$$h q=-\frac1{2r^2}\left(r^2q'\right)'+\left[\frac{l(l+1)}{2r^2}+V(r)\right]q .$$

Nonspherical parts of the potential contain no derivatives. They add ordinary integrals to every element below and produce no surface term.

Let $u_1,u_2$ be real solutions, regular at $r=0$, of $hu_i=E_iu_i$ for the same $l$, with $E_1\ne E_2$. Here $E_1$ lies in the valence region and is the energy of the APWs; $E_2$ lies near a semicore level. The algebra does not depend on which is higher. The radial product is $\langle f|q\rangle=\int_0^R r^2fq\,dr$, and $\langle u_i|u_i\rangle=1$. I write

$$S=\langle u_1|u_2\rangle,\qquad U_i=u_i(R),\qquad U_i'=u_i'(R).$$

Inside the sphere, the $lm$ part of an APW is $A\,u_1(r)Y_{lm}$. The number $A$ is fixed by matching its value to the plane wave at $R$, which requires $U_1\neq0$. Its slope is not matched, so an APW also has a kink.

## 3. The energy form and where the surface term comes from

For continuous functions with kinks, the kinetic energy is taken in its gradient form, $\tfrac12\int\nabla\psi^*\cdot\nabla\phi$, which needs first derivatives and is finite. For two functions with the same $Y_{lm}$, the radial derivatives contribute $r^2f'q'$, and the angular derivatives contribute $l(l+1)fq$, because $Y_{lm}$ is an eigenfunction of the angular Laplacian with eigenvalue $-l(l+1)$. The sphere part of the energy form is therefore

$$H[f,q]=\int_0^R\left\{\tfrac12r^2f'q'+\left[\tfrac12l(l+1)+r^2V\right]fq\right\}dr. \tag{1}$$

It is symmetric in $f$ and $q$ by inspection. Integrate the first term by parts:

$$\tfrac12\int_0^Rr^2f'q'\,dr=\tfrac12R^2f(R)q'(R)-\tfrac12\int_0^Rf\left(r^2q'\right)'dr .$$

The contribution from $r=0$ vanishes for regular functions. The last integral is the radial kinetic part of $\langle f|hq\rangle$, hence

$$H[f,q]=\langle f|hq\rangle+\tfrac12R^2f(R)\,q'(R). \tag{2}$$

For a function $q$ that is zero outside the sphere, the surface term has a direct reading. Its slope jumps from $q'(R)$ to zero, so its second derivative contains $-q'(R)\,\delta(r-R)$. The operator $-\tfrac12\nabla^2$ turns this into $+\tfrac12q'(R)\,\delta(r-R)$. Multiplying by $f$ and integrating with weight $r^2$ gives the surface term of (2).

The gradient form also makes the exact stationary state join smoothly. For a trial function $\psi$, the sphere yields $\tfrac12R^2f(R)\psi'(R^-)$ and the outside region yields $-\tfrac12R^2f(R)\psi'(R^+)$, where the sign follows from the reversed normal. If the energy is stationary for every variation $f$, these must cancel, so the two slopes agree. Individual basis functions may have kinks; the exact state, which is stationary for every $f$, does not. A finite basis allows only some variations. Inside the sphere each $lm$ has a fixed, small set of radial functions, however many APWs are used, so a small kink generally remains in the calculated state. In the example of Section 8 the slope of the semicore state jumps by about 2% at $R$.

## 4. Construction of the orbital

The local orbital has the radial part

$$g=a\,u_1+c\,u_2\quad(r<R),\qquad g=0\quad(r>R),$$

with the two conditions $g(R)=0$ and $\langle g|g\rangle=1$. The first reads $aU_1+cU_2=0$, so $(a,c)$ is proportional to $(U_2,-U_1)$. The norm of the unscaled function $U_2u_1-U_1u_2$ supplies the factor:

$$a=\frac{U_2}{N},\qquad c=-\frac{U_1}{N},\qquad N^2=U_1^2+U_2^2-2U_1U_2S. \tag{3}$$

Two solutions at different energies are linearly independent, so $N^2>0$ unless $U_1=U_2=0$. In that exceptional case each of $u_1$ and $u_2$ is a local orbital by itself. The overall sign of $g$ is free; $N>0$ is used here.

The two coefficients are now used up, and nothing has been asked of the slope. Its size follows from comparing $h$ acting to the right and to the left. Equation (2) and the symmetry of $H$ give, for any regular $f$ and $q$,

$$\langle f|hq\rangle-\langle hf|q\rangle=-\tfrac12R^2\left[f(R)q'(R)-q(R)f'(R)\right]. \tag{4}$$

With $f=u_1$, $q=u_2$ the left side is $(E_2-E_1)S$, so

$$(E_2-E_1)S=\tfrac12R^2\left(U_2U_1'-U_1U_2'\right). \tag{5}$$

The slope of $g$ contains the same bracket:

$$g'(R)=aU_1'+cU_2'=\frac{U_2U_1'-U_1U_2'}{N}=\frac{2(E_2-E_1)S}{R^2N}. \tag{6}$$

The kink is thus tied to the overlap of the two radial functions. It disappears if and only if $S=0$, which by (5) means that $u_1$ and $u_2$ have the same logarithmic derivative at $R$. Otherwise, making both value and slope vanish takes a third radial function.

For a deep core level, with $E_2$ placed on the level, $U_2$ and $U_2'$ both tend to zero at fixed $U_1\neq0$. Then $a\to0$, $S\to0$ and $g'(R)\to0$: the orbital becomes the core function itself, up to sign. This limit needs $E_2$ on the level, because off it the regular solution grows exponentially toward $R$. In the model of Section 8 with $Z$ raised to 14, $|a|$ is $3\times10^{-4}$ with $E_2$ at the hydrogenic 2p level and about 1 with $E_2$ only 1 eV higher. A semicore level differs by having an appreciable tail at $R$. Since $g$ is cut to zero there, the tail must be carried by the APWs, which makes the elements between $g$ and the APWs important.

## 5. Diagonal element

Set $f=q=g$ in (2). The surface term is $\tfrac12R^2g(R)g'(R)=0$, because the value vanishes even though the slope does not. With $hg=aE_1u_1+cE_2u_2$,

$$\begin{aligned}
H[g,g]&=\langle au_1+cu_2\,|\,aE_1u_1+cE_2u_2\rangle\\
&=a^2E_1+c^2E_2+ac(E_1+E_2)S .
\end{aligned}\tag{7}$$

The cross term collects $acE_2S$ from $\langle u_1|u_2\rangle$ and $acE_1S$ from $\langle u_2|u_1\rangle$. The same argument removes the surface term between any two local orbitals of the sphere, since both values vanish at $R$.

To see how far this lies from $E_2$, subtract $E_2$ times the norm $a^2+c^2+2acS=1$:

$$H[g,g]-E_2=a(E_1-E_2)(a+cS). \tag{8}$$

The shift comes from the admixture of $u_1$ that forces $g$ to vanish at $R$.

## 6. Element with an APW

The overlap with an APW on the left is $A^*\langle u_1|g\rangle=A^*(a+cS)$. For the Hamiltonian, let $h$ act on $g$ first. Equation (2) gives

$$H[\mathrm{APW},g]=A^*\left[aE_1+cE_2S+\tfrac12R^2U_1\,g'(R)\right]. \tag{9}$$

Now the surface term survives, because the APW does not vanish at $R$. Insert (6), and then $U_1/N=-c$ from (3):

$$\tfrac12R^2U_1\,g'(R)=\frac{U_1}{N}(E_2-E_1)S=-c(E_2-E_1)S. \tag{10}$$

In the bracket of (9), $cE_2S$ cancels and $cE_1S$ takes its place:

$$H[\mathrm{APW},g]=A^*E_1(a+cS). \tag{11}$$

The explicit factor $E_2$ has dropped out; the semicore energy still enters through $a$, $c$ and $S$. The reason is visible when $h$ acts on the APW instead: the surface term is then proportional to $g(R)=0$, and $hu_1=E_1u_1$ gives (11) in one line. Equations (9) and (11) are the same number. A program may use either, but (9) without its surface term is a different number whenever $S\neq0$, and the matrix element would then depend on which side $h$ acts.

The one-line route also covers an APW whose radial function $u_0$ belongs to another energy $E_0$. The element is then $A^*E_0\langle u_0|g\rangle$.

The interstitial region adds nothing to (11), since $g$ is zero there. Between two APWs both regions contribute. The sphere part for each $lm$ is, from (2) with $f=q=u_1$,

$$A^*A'\left(E_1+\tfrac12R^2U_1U_1'\right), \tag{12}$$

where $A'$ is the amplitude of the second APW. It must be combined with the gradient form outside. For plane waves of wave vectors $\mathbf K$ and $\mathbf K'$, that is $\tfrac12\mathbf K\cdot\mathbf K'$ times their interstitial overlap, plus the potential integral.

## 7. Element with the ordinary lo

The APW+lo basis also contains the orbital $f=\alpha u_1+\beta\dot u_1$, where $\dot u_1=\partial u/\partial E$ at $E_1$ for normalized $u$. Differentiating $\langle u|u\rangle=1$ gives $\langle u_1|\dot u_1\rangle=0$. Differentiating $(h-E)u=0$ gives

$$h\dot u_1=E_1\dot u_1+u_1 .$$

The conditions $f(R)=0$ and $\langle f|f\rangle=1$ fix the coefficients, with $\beta>0$ chosen:

$$\alpha=-\beta\,\frac{\dot U_1}{U_1},\qquad \beta=\left[\left(\frac{\dot U_1}{U_1}\right)^2+\langle\dot u_1|\dot u_1\rangle\right]^{-1/2}.$$

Here $\dot U_1=\dot u_1(R)$. Because $\dot u_1$ carries an inverse energy, $\beta$ is an energy.

Let $D=\langle u_2|\dot u_1\rangle$. In the overlap, the product of $u_1$ with $\dot u_1$ drops out:

$$\langle f|g\rangle=\alpha(a+cS)+\beta cD. \tag{13}$$

For the Hamiltonian element, let $h$ act on $f$:

$$hf=\alpha E_1u_1+\beta(E_1\dot u_1+u_1)=E_1f+\beta u_1 .$$

The surface term vanishes since $g(R)=0$, so

$$H[f,g]=E_1\langle f|g\rangle+\beta(a+cS). \tag{14}$$

In the same way, $H[f,f]=E_1+\beta\langle f|u_1\rangle=E_1+\alpha\beta$. With an APW, letting $h$ act on the APW gives $A^*E_1\alpha$.

The integral $D$ can be computed by quadrature or from boundary values. Put $f=u_2$, $q=\dot u_1$ in (4). The left side is $E_1D+S-E_2D$, hence

$$D=\frac{S+\tfrac12R^2\left(U_2\dot U_1'-\dot U_1U_2'\right)}{E_2-E_1}, \tag{15}$$

with $\dot U_1'=\dot u_1'(R)$.

The two kinds of local orbital are connected. If $E_2=E_1+\delta$, then $u_2=u_1+\delta\dot u_1+O(\delta^2)$, and the unscaled orbital of Section 4 becomes

$$U_2u_1-U_1u_2=\delta\left(\dot U_1u_1-U_1\dot u_1\right)+O(\delta^2).$$

This is proportional to $f$. As $\delta\to0$, $g$ therefore tends to the ordinary lo up to sign. Two practical limits follow. The norm $N$ shrinks like $|\delta|$, so $a$ and $c$ grow like $1/|\delta|$ and digits are lost by cancellation. A basis holding both orbitals also becomes linearly dependent. The second energy has to be well separated from the first.

## 8. Worked example

The model uses round parameters and represents no particular material. For $l=1$ the potential is $-Z(1/r-1/R)$ in atomic units, with $Z=5$, inside $R=1.20$ Å. It is zero from there to a spherical cell boundary at 1.60 Å, where the radial slope is required to vanish. The energies are $E_1=10$ eV and $E_2=-25$ eV.

In eV and Å the factor $\tfrac12$ of the surface terms becomes $\hbar^2/2m=3.80998$ eV Å$^2$, so $\tfrac12R^2$ becomes $3.80998\times1.44=5.4864$ eV Å$^4$. The boundary values are

| | value at $R$ (Å$^{-3/2}$) | slope at $R$ (Å$^{-5/2}$) |
|---|---|---|
| $u_1$ | $-1.49658$ | $-0.84511$ |
| $u_2$ | $0.22865$ | $-0.91862$ |

**Overlap.** Equation (5) gives

$$S=\frac{5.4864\,[(0.22865)(-0.84511)-(-1.49658)(-0.91862)]}{-35}=\frac{5.4864\,(-1.5680)}{-35}=0.2458,$$

in agreement with the quadrature value 0.245792.

**Coefficients.** From (3),

$$N^2=2.2398+0.0523+0.1682=2.4603\ \text{Å}^{-3},\qquad N=1.5685\ \text{Å}^{-3/2},$$

so $a=0.22865/1.5685=0.1458$ and $c=1.49658/1.5685=0.9541$. The slope is

$$g'(R)=0.1458(-0.84511)+0.9541(-0.91862)=-0.9997\ \text{Å}^{-5/2}.$$

**Diagonal element.** The three terms of (7) are

$$H[g,g]=0.2125-22.7594-0.5128=-23.060\ \text{eV},$$

or $-0.8474$ hartree. This is 1.94 eV above $E_2$, and (8) gives the same: $0.1458\times35\times0.3803=1.94$ eV, where $a+cS=0.3803$.

**APW element, for $A=1$.** With $h$ acting on $g$, the part without the surface term is

$$aE_1+cE_2S=1.4577-5.8630=-4.405\ \text{eV}.$$

The surface term is $5.4864\times(-1.49658)\times(-0.9997)=8.208$ eV. Their sum is 3.803 eV, equal to $E_1(a+cS)=10\times0.3803$ eV. Here the surface term is larger than the rest and reverses the sign of the element.

**Element with the ordinary lo.** With $\beta=60.903$ eV and $\langle f|g\rangle=-0.6061$, (14) gives

$$H[f,g]=-6.061+60.903\times0.3803=17.10\ \text{eV}.$$

**Levels of the cell.** Six APWs, the ordinary lo and $g$ were used in a generalized eigenproblem. In this spherical cell the plane wave of an APW is replaced by the spherical Bessel function $j_1(kr)$, with the six smallest positive $k$ for which its slope vanishes at the cell boundary, and $A=j_1(kR)/U_1$. The reference is direct integration of the radial equation through the whole cell, which uses no basis.

| Calculation | semicore (eV) | valence (eV) |
|---|---|---|
| direct integration | $-25.4297$ | $8.2886$ |
| APW+lo with $g$ | $-25.4296$ | $8.2886$ |
| surface term of (9) dropped | $-23.419$ | $8.697$ |

Relative to direct integration, the semicore level of the full basis is 0.10 meV too high, and the valence level agrees to better than 0.01 meV. In the third row the surface term was removed from both triangles of the matrix, but only in the elements between $g$ and the APWs. The matrix stays symmetric, so a symmetry check would not reveal the fault. Relative to the full calculation, the levels move up by 2.01 eV and 0.41 eV.

Without $g$, the two lowest levels are 8.28858 eV and 33.77 eV. The semicore level is absent from the calculated spectrum, and 33.77 eV is not a level of the cell: the radial equation has no $l=1$ level between the valence level and 55 eV. The first number also lies 0.03 meV below the true valence level (8.288583 eV against 8.288615 eV, to one more digit). This violates no variational bound: the lowest level of a basis is bounded from below by the lowest true level, here the semicore one. An energy expectation value below the true valence level does imply that the calculated state contains some of the semicore state, since every other true state of this $l$ lies at or above the valence level.

The numerical check confirms (7), (9), (11), (12), (14) and $H[f,f]$ against quadrature of the gradient form (1), and the part of (9) without the surface term against quadrature with explicit second derivatives. The element $A^*E_1\alpha$ is tested only through the cell levels, and the element with $u_0$ is not tested.

## 9. Use in a program

For each atom and $l$ with a semicore level, compute $u_1$, $u_2$, $\dot u_1$ and their boundary values, form $a$ and $c$ from (3), and fill the row and column of $g$: (7), (11) and (14) in the Hamiltonian, and $1$, $A^*(a+cS)$ and (13) in the overlap. The sphere elements without $g$ are (12), $A^*E_1\alpha$ and $E_1+\alpha\beta$, with overlaps $A^*A'$, $A^*\alpha$ and $1$. The spherical elements are diagonal in $lm$, and their radial factors are the same for each $m$; in the APW elements the amplitude $A$ still depends on $m$ and on the wave vector. Add the nonspherical potential integrals, in which $g$ couples to all $l'm'$ components of an APW that the potential allows.

Comparing $S$ from quadrature with (5) tests the radial functions and their slopes together. It does not test the normalization, because both sides of (5) scale by the same factor when $u_1$ or $u_2$ is rescaled; $\langle u_i|u_i\rangle=1$ has to be checked separately. Nor does it test the potential or $l$, because (5) holds for any $V$ and $l$ that the two functions share. The difference of (9) and (11) is $A^*c$ times the difference of the two sides of (5). Comparing them therefore checks only that the surface term is coded correctly and adds nothing about the radial functions.

The formulas rest on the operator $h$ of Section 2. A scalar-relativistic radial equation has a different kinetic operator; integration by parts must be repeated for it, and the surface term of (2) should not be carried over unchanged.

## Calculated quantities

```
Charge parameter Z: 5.0
Angular momentum l: 1
Sphere radius R: 1.20 angstrom
Cell radius Rc: 1.60 angstrom
Valence energy E1: 10.00 eV
Semicore energy E2: -25.00 eV
hbar^2/(2m): 3.80998 eV angstrom^2
u1(R): -1.49658 angstrom^-3/2
u2(R): 0.22865 angstrom^-3/2
u1'(R): -0.84511 angstrom^-5/2
u2'(R): -0.91862 angstrom^-5/2
Overlap S = <u1|u2>: 0.245792
Normalization N: 1.56851 angstrom^-3/2
Coefficient a: 0.145774
Coefficient c: 0.954136
Orbital slope g'(R): -0.99968 angstrom^-5/2
H[g,g]: -23.05970 eV
H[g,g] converted: -0.847429 hartree
Overlap <u1|g>: 0.380293
<u1|h g> without surface term: -4.40522 eV
Surface term: 8.20815 eV
H[u1,g] = sum of the two: 3.80293 eV
H[u1,g] by gradient quadrature: 3.80293 eV
Ordinary lo coefficient alpha: 0.381654
Ordinary lo coefficient beta: 60.90288 eV
Overlap <lo|g>: -0.606106
H[lo,g]: 17.09989 eV
E2-E1 in limit test: 0.02721 eV
1 - |<g|lo>| in limit test: 1.9e-07
Equal-slope test, lower energy: -28.101 eV
Equal-slope test, upper energy: 16.589 eV
Number of APWs: 6
Semicore level, direct integration: -25.42969 eV
Semicore level, APW+lo with g: -25.42959 eV
Semicore level error: 0.1010 meV
Semicore level, surface term dropped: -23.41908 eV
Valence level, direct integration: 8.28862 eV
Valence level, APW+lo with g: 8.28862 eV
Valence level error: 0.0004 meV
Valence level, surface term dropped: 8.69663 eV
Lowest level without g: 8.28858 eV
Second level without g: 33.76934 eV
```
